# The free-energy maximum need not have committor one half: a numerical check

```python
"""
Result under test: for overdamped diffusion with constant diffusivity D in a
free energy F(x), the committor q (probability to reach b before a) obeys
    q(x) = int_a^x exp(F/kT) dy / int_a^b exp(F/kT) dy,
so the maximum of F is the mode of the density q'(x), while q = 1/2 is its
median. For an asymmetric barrier the two points generally differ.
Model: F(x) = -w ln(exp(-sL x/w) + exp(sR x/w)); sL, sR are the slopes of the
rising and falling sides (eV/nm), w the rounding energy (eV).
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import spsolve
from scipy.special import betainc, expit
from pyscf.data.elements import MASSES

K_EV = const.k / const.e
T = 450.0
kT = K_EV * T
SL, SR, W = 4.0, 1.0, 0.04
A, B = -0.12, 0.50
D_CM2 = 1.0e-6


def free_energy(x, sl=SL, sr=SR, w=W):
    return -w * np.logaddexp(-sl * x / w, sr * x / w)


def slope(x, sl=SL, sr=SR, w=W):
    return sl - (sl + sr) * expit((sl + sr) * x / w)


def top(sl=SL, sr=SR, w=W):
    return w * np.log(sl / sr) / (sl + sr)


def share_left(weight, a, x, b):
    """Fraction of the integral of weight over [a,b] that lies left of x."""
    opts = dict(epsabs=1e-14, epsrel=1e-11, limit=400)
    left = quad(weight, a, x, **opts)[0]
    right = quad(weight, x, b, **opts)[0]
    return left / (left + right)


def committor(x, kt=kT, sl=SL, sr=SR, w=W, a=A, b=B, c=0.0):
    """Committor by quadrature; diffusivity proportional to exp(c x)."""
    f_top = free_energy(top(sl, sr, w), sl, sr, w)

    def weight(y):
        return np.exp((free_energy(y, sl, sr, w) - f_top) / kt - c * y)
    return share_left(weight, a, x, b)


def committor_backward(x, c=0.0, cells=6000):
    """Finite differences for q'' + (c - F'/kT) q' = 0, q(a)=0, q(b)=1."""
    grid = np.linspace(A, B, cells + 1)
    h = grid[1] - grid[0]
    drift = c - slope(grid[1:-1]) / kT
    upper = 1 / h**2 + drift / (2 * h)
    lower = 1 / h**2 - drift / (2 * h)
    bands = np.zeros((3, cells - 1))
    bands[0, 1:] = upper[:-1]
    bands[1] = -2 / h**2
    bands[2, :-1] = lower[1:]
    rhs = np.zeros(cells - 1)
    rhs[-1] = -upper[-1]
    q = np.concatenate(([0.0], solve_banded((1, 1), bands, rhs), [1.0]))
    return float(CubicSpline(grid, q)(x))


def committor_brownian(x0, walkers=4000, dt=2.0e-6, seed=7):
    """Shoot Brownian trajectories; dt is D times the time step, in nm^2."""
    rng = np.random.default_rng(seed)
    x = np.full(walkers, x0)
    hits = 0
    while x.size:
        noise = np.sqrt(2 * dt) * rng.standard_normal(x.size)
        x = x - slope(x) / kT * dt + noise
        hits += int(np.count_nonzero(x >= B))
        x = x[(x > A) & (x < B)]
    return hits / walkers


def committor_inertial(x, big_gamma, levels, cells=1500):
    """Velocity-averaged committor from the backward Kramers equation.
    q(x,v) is expanded in normalized Hermite polynomials of v/v_thermal;
    big_gamma = friction rate / thermal speed (1/nm). Even levels live on
    grid nodes, odd levels on midpoints. Two levels: overdamped limit."""
    nodes = np.linspace(A, B, cells + 1)
    h = nodes[1] - nodes[0]
    mids = 0.5 * (nodes[1:] + nodes[:-1])
    shape = (cells, cells + 1)
    grad = sp.diags([-1 / h, 1 / h], [0, 1], shape=shape).tocsc()
    mean = sp.diags([0.5, 0.5], [0, 1], shape=shape).tocsc()
    shape = (cells - 1, cells)
    grad_odd = sp.diags([-1 / h, 1 / h], [0, 1], shape=shape)
    mean_odd = sp.diags([0.5, 0.5], [0, 1], shape=shape)
    force_mid = sp.diags(slope(mids) / kT)
    force_node = sp.diags(slope(nodes[1:-1]) / kT)
    down_even = grad[:, 1:-1]
    up_even = down_even - force_mid @ mean[:, 1:-1]
    up_odd = grad_odd - force_node @ mean_odd
    blocks = [[None] * levels for _ in range(levels)]
    rhs = []
    for n in range(levels):
        size = cells if n % 2 else cells - 1
        down = down_even if n % 2 else grad_odd
        up = up_even if n % 2 else up_odd
        if n > 0:
            blocks[n][n - 1] = np.sqrt(n) * down
            blocks[n][n] = -big_gamma * n * sp.identity(size)
        if n + 1 < levels:
            blocks[n][n + 1] = np.sqrt(n + 1) * up
        part = np.zeros(size)
        if n == 1:
            part = -grad[:, -1].toarray().ravel()
        rhs.append(part)
    matrix = sp.bmat(blocks, format="csc")
    solution = spsolve(matrix, np.concatenate(rhs))
    q = np.concatenate(([0.0], solution[:cells - 1], [1.0]))
    return float(CubicSpline(nodes, q)(x))


def smooth_top_law(kt, kappa, g):
    return 0.5 - g * np.sqrt(kt) / (3 * np.sqrt(2 * np.pi) * kappa**1.5)


# Position and local derivatives of the maximum
x_top = top()
found = minimize_scalar(lambda y: -free_energy(y), bounds=(A, B),
                        method="bounded", options={"xatol": 1e-10})
assert abs(found.x - x_top) < 1e-6
kappa = SL * SR / W
g = SL * SR * (SL - SR) / W**2
d = 1.0e-4
f = [free_energy(x_top + j * d) for j in (-2, -1, 0, 1, 2)]
assert abs(-(f[1] - 2 * f[2] + f[3]) / d**2 / kappa - 1) < 2e-3
assert abs((f[4] - 2 * f[3] + 2 * f[1] - f[0]) / (2 * d**3) / g - 1) < 5e-3

# Committor at the maximum by independent roads
q_top = committor(x_top)
q_fd = committor_backward(x_top)
walkers = 4000
q_bd = committor_brownian(x_top, walkers)
bd_error = np.sqrt(q_top * (1 - q_top) / walkers)
assert abs(q_fd - q_top) < 2e-4
assert abs(q_bd - q_top) < 4 * bd_error
assert abs(q_top - 0.5) > 0.1
alpha = SL / (SL + SR)
n_round = W / kT
q_beta = betainc(n_round * alpha, n_round * (1 - alpha), alpha)
assert abs(q_beta - q_top) < 1e-4
for y in (-0.01, 0.03):
    t = expit((SL + SR) * y / W)
    q_y = betainc(n_round * alpha, n_round * (1 - alpha), t)
    assert abs(q_y - committor(y)) < 1e-4

# Point with committor one half
x_half = brentq(lambda y: committor(y) - 0.5, -0.05, 0.2, xtol=1e-10)
assert abs(committor_backward(x_half) - 0.5) < 2e-4
drop = free_energy(x_top) - free_energy(x_half)

# Low-temperature law: remainder must fall as kT^(3/2)
rest = []
for ratio in (400, 1600):
    kt = W / ratio
    q_low = committor(x_top, kt=kt, a=-0.05, b=0.07)
    law = smooth_top_law(kt, kappa, g)
    assert abs((q_low - 0.5) / (law - 0.5) - 1) < 0.01
    rest.append(q_low - law)
assert 6 < rest[0] / rest[1] < 10
kt = W / 400
median_low = brentq(lambda y: committor(y, kt=kt, a=-0.05, b=0.07) - 0.5,
                    x_top - 0.005, x_top + 0.005, xtol=1e-13)
assert abs((median_low - x_top) / (g * kt / (3 * kappa**2)) - 1) < 0.03

# Same law on a quartic double well with wells at -l1 and l2, maximum at 0
l1, l2, k4, kt4 = 0.1, 0.3, 100.0, 0.001


def quartic_weight(y):
    cubic = (1 / l1 - 1 / l2) * y**3 / 3
    return np.exp(-k4 * (y**2 / 2 + cubic - y**4 / (4 * l1 * l2)) / kt4)


q_quartic = share_left(quartic_weight, -l1, 0.0, l2)
law4 = smooth_top_law(kt4, k4, -2 * k4 * (1 / l1 - 1 / l2))
assert abs((q_quartic - 0.5) / (law4 - 0.5) - 1) < 0.02

# Sharp limit, and controls with a symmetric top
q_sharp = SR / (SL + SR)
w_sharp = kT / 1000
q_near_sharp = committor(top(w=w_sharp), w=w_sharp)
assert abs(q_near_sharp - q_sharp) < 2e-3
q_sym = committor(0.0, sl=2.0, sr=2.0, a=-0.3, b=0.3)
q_depth = committor(0.0, sl=2.0, sr=2.0, a=-0.25, b=0.6)
assert abs(q_sym - 0.5) < 1e-9 and abs(q_depth - 0.5) < 1e-4
q_deeper = committor(x_top, b=0.8)
assert abs(q_deeper - q_top) < 1e-4

# Temperature dependence with F held fixed
temps = (300.0, 450.0, 600.0)
q_temps = [committor(x_top, kt=K_EV * temp) for temp in temps]
assert q_temps[0] > q_temps[1] > q_temps[2] > q_sharp

# Diffusivity that doubles or halves over 0.1 nm
c_double = np.log(2) / 0.1
q_double = committor(x_top, c=c_double)
q_halve = committor(x_top, c=-c_double)
assert abs(committor_backward(x_top, c=c_double) - q_double) < 2e-4
assert abs(committor_backward(x_top, c=-c_double) - q_halve) < 2e-4

# Inertia for the mass of Ti(N(CH3)2)4, if the friction has no memory.
# The friction rate found here means velocity relaxation in 6 fs, faster than
# a ligand layer can respond, so for a real precursor memory in the friction
# can shift the committor far more than this estimate of inertia.
mass_u = MASSES[22] + 4 * (MASSES[7] + 2 * MASSES[6] + 6 * MASSES[1])
mass = mass_u * const.atomic_mass
v_thermal = np.sqrt(const.k * T / mass)
gamma = const.k * T / (mass * D_CM2 * 1e-4)
omega = np.sqrt(kappa * const.e / 1e-18 / mass)
big_gamma = gamma / v_thermal * 1e-9
q_overdamped = committor_inertial(x_top, big_gamma, 2)
assert abs(q_overdamped - q_top) < 1e-3
shift = committor_inertial(x_top, big_gamma, 8) - q_overdamped


def corrected_weight(y):
    t = expit((SL + SR) * y / W)
    curvature = -(SL + SR)**2 * t * (1 - t) / W
    boltz = np.exp((free_energy(y) - free_energy(x_top)) / kT)
    return boltz * (1 - curvature / kT / big_gamma**2)


shift_first = share_left(corrected_weight, A, x_top, B) - q_top
assert abs(shift / shift_first - 1) < 0.1
low_8 = committor_inertial(x_top, big_gamma / 3, 8)
low_12 = committor_inertial(x_top, big_gamma / 3, 12)
assert abs(low_8 - low_12) < 1e-4
shift_low = low_12 - q_overdamped

# Tunnelling through a frictionless parabola of the same curvature
u = const.hbar * omega / (const.k * T)
tunnel = (u / 2) / np.sin(u / 2)
tunnel_quad = quad(lambda e: np.exp(-e) * expit(2 * np.pi * e / u),
                   -2, 40, points=[-0.1, 0, 0.1, 1], limit=400)[0]
assert abs(tunnel_quad - tunnel) < 1e-6

shots = 100
shot_error = np.sqrt(q_top * (1 - q_top) / shots)

print(f"temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"rising slope: {SL:.1f} eV/nm; falling slope: {SR:.1f} eV/nm")
print(f"rounding energy w: {W:.3f} eV; w/kT: {n_round:.4f}")
print(f"ends a, b: {A:.2f}, {B:.2f} nm")
print(f"barrier from a: {free_energy(x_top) - free_energy(A):.4f} eV")
print(f"barrier from b: {free_energy(x_top) - free_energy(B):.4f} eV")
print(f"position of maximum: {x_top:.5f} nm")
print(f"curvature kappa: {kappa:.1f} eV/nm^2")
print(f"third derivative g: {g:.0f} eV/nm^3")
print(f"alpha (t at maximum): {alpha:.3f}")
print(f"committor at maximum, quadrature: {q_top:.5f}")
print(f"committor at maximum, backward equation: {q_fd:.5f}")
print(f"committor at maximum, beta function: {q_beta:.5f}")
print(f"committor at maximum, {walkers} Brownian paths: {q_bd:.4f}")
print(f"standard error of Brownian value: {bd_error:.4f}")
print(f"smooth-top law at this temperature: {smooth_top_law(kT, kappa, g):.4f}")
print(f"sharp-barrier limit: {q_sharp:.3f}")
print(f"quadrature near sharp limit (w = kT/1000): {q_near_sharp:.4f}")
print(f"position of committor 1/2: {x_half:.5f} nm")
print(f"distance from maximum: {x_half - x_top:.5f} nm")
print(f"free energy below maximum there: {drop:.5f} eV = {drop / kT:.3f} kT")
for temp, q in zip(temps, q_temps):
    print(f"committor at maximum at {temp:.0f} K, same F: {q:.4f}")
print(f"low-T remainder ratio for kT cut by 4: {rest[0] / rest[1]:.2f}")
print(f"quartic well, quadrature: {q_quartic:.6f}; law: {law4:.6f}")
print(f"symmetric top, unequal depths: {q_depth:.6f}")
print(f"change of committor when b moves to 0.8 nm: {q_deeper - q_top:.1e}")
print(f"standard error of {shots} shots from maximum: {shot_error:.4f}")
print(f"deviation from 1/2 in those errors: {(0.5 - q_top) / shot_error:.2f}")
print(f"committor if D doubles per 0.1 nm toward b: {q_double:.4f}")
print(f"committor if D halves per 0.1 nm toward b: {q_halve:.4f}")
print(f"precursor mass: {mass_u:.2f} u; D: {D_CM2:.1e} cm^2/s")
print(f"friction rate: {gamma:.3e} 1/s; barrier frequency: {omega:.3e} rad/s")
print(f"friction rate / barrier frequency: {gamma / omega:.2f}")
print(f"inertial change of committor, Kramers: {shift:.2e}")
print(f"inertial change of committor, first order: {shift_first:.2e}")
print(f"inertial change at one third of the friction: {shift_low:.2e}")
print(f"hbar*omega/kT: {u:.4f}; parabolic tunnelling factor: {tunnel:.6f}")
print("checks complete")
```

Output:

```
temperature: 450 K; kT: 0.03878 eV
rising slope: 4.0 eV/nm; falling slope: 1.0 eV/nm
rounding energy w: 0.040 eV; w/kT: 1.0315
ends a, b: -0.12, 0.50 nm
barrier from a: 0.4600 eV
barrier from b: 0.4800 eV
position of maximum: 0.01109 nm
curvature kappa: 100.0 eV/nm^2
third derivative g: 7500 eV/nm^3
alpha (t at maximum): 0.800
committor at maximum, quadrature: 0.31908
committor at maximum, backward equation: 0.31908
committor at maximum, beta function: 0.31908
committor at maximum, 4000 Brownian paths: 0.3197
standard error of Brownian value: 0.0074
smooth-top law at this temperature: 0.3036
sharp-barrier limit: 0.200
quadrature near sharp limit (w = kT/1000): 0.2002
position of committor 1/2: 0.02428 nm
distance from maximum: 0.01319 nm
free energy below maximum there: 0.00614 eV = 0.158 kT
committor at maximum at 300 K, same F: 0.3448
committor at maximum at 450 K, same F: 0.3191
committor at maximum at 600 K, same F: 0.3013
low-T remainder ratio for kT cut by 4: 7.96
quartic well, quadrature: 0.505624; law: 0.505607
symmetric top, unequal depths: 0.499999
change of committor when b moves to 0.8 nm: -7.6e-07
standard error of 100 shots from maximum: 0.0466
deviation from 1/2 in those errors: 3.88
committor if D doubles per 0.1 nm toward b: 0.3994
committor if D halves per 0.1 nm toward b: 0.2355
precursor mass: 224.17 u; D: 1.0e-06 cm^2/s
friction rate: 1.669e+14 1/s; barrier frequency: 6.561e+12 rad/s
friction rate / barrier frequency: 25.44
inertial change of committor, Kramers: 3.30e-04
inertial change of committor, first order: 3.31e-04
inertial change at one third of the friction: 2.88e-03
hbar*omega/kT: 0.1114; parabolic tunnelling factor: 1.000517
checks complete
```
